**Two limits of the Evjen sum for the CsCl structure**

The program sums the potential at a positive ion over neutral cubes of half-side $L$, with surface ions weighted 1/2, 1/4 and 1/8. Potentials are in $e/(4\pi\varepsilon_0a)$, where $a$ is the cubic lattice constant, and $V_M$ is the zero-average potential from an independent Ewald sum. It asserts that at the positive ion cubes ending on positive ions approach $V_M-\pi/2$ and cubes ending on negative ions approach $V_M+\pi/2$, and that the same shifts of $\mp\pi/2$ from the local Ewald potential appear at the negative ion and at a general point. It also asserts the ball integral behind the shift, the $1/L^2$ error law, the double-layer potential inside and outside the cube, and the energy per ion pair obtained from a single crystal. The output shows limits of −3.60616 and −0.46457, whose mean agrees with $V_M=-2.03536$. For the NaCl structure the second moment of the weighted cell vanishes, and the program asserts that the same recipe then reaches the Ewald value. For $a=4$ Å the Madelung potential is −7.327 V, and the two limits differ by 11.31 V.

## Numerical verification

```python
"""
Evjen sums for the CsCl structure: neutral cubes, two different limits.

Claim under test: with +1 on a simple cubic lattice (side a = 1) and -1 on the
body centres, cubes centred on a + ion with surface ions weighted 1/2, 1/4, 1/8
give the potential V_M - pi/2 (outermost plane +) or V_M + pi/2 (outermost
plane -), where V_M is the zero-average (Ewald) potential at a + ion.
Only the equal-weight mean of the two limits is V_M.

Symbols: L = half-side of a cube, M = 2L (integer), A = cubes with even M
(+ surface), B = cubes with odd M (- surface).
Potentials are in e/(4 pi eps0 a), lengths in a. For the NaCl control the
length unit is the nearest-neighbour distance d.
"""
from functools import lru_cache
import numpy as np
from scipy.constants import e, epsilon_0, pi, angstrom
from scipy.integrate import quad
from scipy.special import erfc


def weighted_grid(m, M):
    """All points of the cubic grid m x m x m with Evjen surface weights."""
    w = np.where(np.abs(m) == M, 0.5, 1.0)
    x, y, z = np.meshgrid(m, m, m, indexing="ij")
    points = np.stack([x.ravel(), y.ravel(), z.ravel()], axis=1)
    weights = (w[:, None, None] * w[None, :, None] * w[None, None, :]).ravel()
    return points, weights


@lru_cache(maxsize=None)
def cscl_cube(M):
    """Positions and weighted charges of the CsCl cube with half-side M/2."""
    m = np.arange(-M, M + 1)
    plus, w_plus = weighted_grid(m[m % 2 == 0], M)
    minus, w_minus = weighted_grid(m[m % 2 == 1], M)
    return np.vstack([plus, minus]) / 2.0, np.concatenate([w_plus, -w_minus])


@lru_cache(maxsize=None)
def nacl_cube(M):
    """Positions and weighted charges of the NaCl cube with half-side M."""
    points, w = weighted_grid(np.arange(-M, M + 1), M)
    sign = 1.0 - 2.0 * (points.sum(axis=1) % 2)
    return points.astype(float), sign * w


def potential(cube, r):
    """Direct Coulomb sum at r; an ion sitting at r itself is left out."""
    positions, charges = cube
    dist2 = sum((positions[:, k] - r[k]) ** 2 for k in range(3))
    dist2[dist2 < 1e-12] = np.inf
    return float(np.sum(charges / np.sqrt(dist2)))


def extrapolate(M1, M2, r):
    """Remove the 1/L^2 error using two cubes of the same termination."""
    v1, v2 = potential(cscl_cube(M1), r), potential(cscl_cube(M2), r)
    return (M2**2 * v2 - M1**2 * v1) / (M2**2 - M1**2)


def ewald(r, basis, charges, side, eta):
    """Zero-average potential at r of a neutral cubic cell (ion at r left out)."""
    k = eta / side
    n = np.arange(-4, 5)
    shifts = side * np.array(np.meshgrid(n, n, n)).reshape(3, -1).T
    g = np.arange(-6, 7)
    G = 2 * pi / side * np.array(np.meshgrid(g, g, g)).reshape(3, -1).T
    G2 = np.sum(G**2, axis=1)
    G, G2 = G[G2 > 1e-9], G2[G2 > 1e-9]
    total = 0.0
    for b, q in zip(basis, charges):
        delta = np.asarray(r, float) - np.asarray(b, float)
        dist = np.linalg.norm(delta - shifts, axis=1)
        if dist.min() < 1e-9:
            total -= q * 2 * k / np.sqrt(pi)
        dist = dist[dist > 1e-9]
        total += q * np.sum(erfc(k * dist) / dist)
        total += q * 4 * pi / side**3 * np.sum(
            np.cos(G @ delta) * np.exp(-G2 / (4 * k**2)) / G2)
    return float(total)


plus_site = (0.0, 0.0, 0.0)
minus_site = (0.5, 0.5, 0.5)
general_point = (0.2, 0.1, 0.35)
cscl_basis, cscl_charges = [plus_site, minus_site], [1.0, -1.0]


def v_ewald(r, eta=2.5):
    return ewald(r, cscl_basis, cscl_charges, 1.0, eta)


# Ewald reference: independent of the splitting, odd under exchange of ions
V_M = v_ewald(plus_site)
assert abs(v_ewald(plus_site, 2.0) - v_ewald(plus_site, 3.0)) < 1e-10
moved = tuple(np.array(general_point) + 0.5)
assert abs(v_ewald(general_point) + v_ewald(moved)) < 1e-10

# every cube is neutral, and each species has total weight (2L)^3
for M in (1, 2, 3, 4, 20, 21):
    q = cscl_cube(M)[1]
    assert abs(q.sum()) < 1e-8 and abs(q[q > 0].sum() - M**3) < 1e-8

# integral of 1/|r - r_i| over a ball, by quadrature, against the closed form
ball_R, d_i = 3.0, np.sqrt(3) / 2


def angular_integral(s):
    # u = sqrt(1 - cos(theta)) removes the end-point singularity
    f = lambda u: 2 * u / np.sqrt((s - d_i) ** 2 + 2 * s * d_i * u**2)
    return quad(f, 0, np.sqrt(2), limit=200)[0]


nodes, node_w = np.polynomial.legendre.leggauss(12)
ball_integral = 0.0
for lo, hi in ((0.0, d_i), (d_i, ball_R)):
    s_values = 0.5 * (hi - lo) * nodes + 0.5 * (hi + lo)
    ball_integral += 0.5 * (hi - lo) * sum(
        w * 2 * pi * s**2 * angular_integral(s)
        for w, s in zip(node_w, s_values))
ball_formula = 2 * pi * ball_R**2 - 2 * pi * d_i**2 / 3
assert abs(ball_integral - ball_formula) < 1e-6

# shift predicted from the second moment of the building cell
cell_pos, cell_q = cscl_cube(1)
moment_B = float(np.sum(cell_q * np.sum(cell_pos**2, axis=1)))
moment_A = -moment_B      # the A cell is the B cell with all charges reversed
shift_A, shift_B = -2 * pi / 3 * moment_A, -2 * pi / 3 * moment_B

# direct sums against Ewald plus shift, at three different points
lim_A, lim_B = {}, {}
for r in (plus_site, minus_site, general_point):
    lim_A[r], lim_B[r] = extrapolate(40, 80, r), extrapolate(41, 81, r)
    assert abs(lim_A[r] - v_ewald(r) - shift_A) < 5e-6
    assert abs(lim_B[r] - v_ewald(r) - shift_B) < 5e-6
V_A, V_B = lim_A[plus_site], lim_B[plus_site]
V_mean = 0.5 * (V_A + V_B)
assert abs(V_mean - V_M) < 5e-6

# energy per ion pair from one single crystal: the constant drops out
pair_A = 0.5 * (lim_A[plus_site] - lim_A[minus_site])
pair_B = 0.5 * (lim_B[plus_site] - lim_B[minus_site])
assert abs(pair_A - V_M) < 5e-6 and abs(pair_B - V_M) < 5e-6

# finite-size error: falls as 1/L^2, with opposite signs for A and B
err = {M: potential(cscl_cube(M), plus_site) - (V_B if M % 2 else V_A)
       for M in (20, 40, 21, 41)}
order_A = np.log(err[20] / err[40]) / np.log(40 / 20)
order_B = np.log(err[21] / err[41]) / np.log(41 / 21)
C_A, C_B = err[40] * 20.0**2, err[41] * 20.5**2
assert abs(order_A - 2) < 0.05 and abs(order_B - 2) < 0.05
assert abs(C_A + C_B) < 0.05 * abs(C_A)

# the shell between cube A (L = 20) and cube B (L = 20.5) is a double layer
pos_A, q_A = cscl_cube(40)
pos_B, q_B = cscl_cube(41)
shell_pos, shell_q = np.vstack([pos_B, pos_A]), np.concatenate([q_B, -q_A])
window = ((shell_pos[:, 0] > 19.9)
          & (shell_pos[:, 1] >= -5) & (shell_pos[:, 1] < 5)
          & (shell_pos[:, 2] >= -5) & (shell_pos[:, 2] < 5))
tau = -float(np.sum(shell_q[window] * shell_pos[window, 0])) / 100.0
shell = (shell_pos, shell_q)
shell_centre = potential(shell, plus_site)
shell_inside = potential(shell, (5.3, 3.1, 2.2))
shell_outside = potential(shell, (41.0, 3.0, 2.0))
assert abs(shell_centre - 4 * pi * tau) < 2e-3
assert abs(shell_inside - 4 * pi * tau) < 2e-3
assert abs(shell_outside) < 2e-3
assert abs(V_B - V_A - 4 * pi * tau) < 1e-5


def sheet_mean(end_sign):
    """Mean inner potential of charged sheets whose two end sheets are halved."""
    i = np.arange(21)
    sigma = end_sign * (-1.0) ** i
    sigma[[0, -1]] *= 0.5
    x = 5 + (np.arange(400) + 0.5) / 400
    phi = -2 * pi * np.abs(x[:, None] - i[None, :] / 2) @ sigma
    return float(phi.mean())


sheet_A, sheet_B = sheet_mean(+1), sheet_mean(-1)
assert abs(sheet_A - (V_A - V_M)) < 1e-5
assert abs(sheet_B - (V_B - V_M)) < 1e-5

# NaCl control: zero second moment, so no step and the right limit
na_basis = [(i, j, k) for i in (0, 1) for j in (0, 1) for k in (0, 1)]
na_charges = [(-1.0) ** sum(b) for b in na_basis]
na_ewald = ewald(plus_site, na_basis, na_charges, 2.0, 2.5)
na_pos, na_q = nacl_cube(1)
na_moment = float(np.sum(na_q * np.sum(na_pos**2, axis=1)))
na_evjen = {M: potential(nacl_cube(M), plus_site) for M in (1, 2, 3, 39, 40)}
assert abs(na_moment) < 1e-12
assert abs(na_evjen[39] - na_ewald) < 2e-6
assert abs(na_evjen[40] - na_ewald) < 2e-6

# worked example in laboratory units
a_ang = 4.0
volt = e / (4 * pi * epsilon_0 * a_ang * angstrom)

print("Potentials in e/(4 pi eps0 a), lengths in a, unless stated")
print("CsCl cubes: L_A, V_A(L_A); L_B, V_B(L_B); mean of the two")
for M in (2, 4, 6, 10, 20, 40, 80):
    va = potential(cscl_cube(M), plus_site)
    vb = potential(cscl_cube(M + 1), plus_site)
    print(f"  {M/2:5.1f} {va:10.6f}   {M/2+0.5:5.1f} {vb:10.6f}"
          f"   {0.5*(va+vb):10.6f}")
print(f"Smallest cube, L = 0.5: V_B = {potential(cscl_cube(1), plus_site):.6f}")
print(f"Extrapolated limit V_A = {V_A:.5f}")
print(f"Extrapolated limit V_B = {V_B:.5f}")
print(f"Mean of the two limits = {V_mean:.5f}")
print(f"Ewald potential V_M at + ion = {V_M:.8f}")
print(f"Madelung constant referred to a = {-V_M:.6f}")
print(f"Madelung constant referred to nearest distance = {-V_M*d_i:.6f}")
print(f"Cell second moment, A and B (e a^2) = {moment_A:.4f}, {moment_B:.4f}")
print(f"Predicted shift, A and B = {shift_A:.6f}, {shift_B:.6f}")
print(f"Sheet-model shift, A and B = {sheet_A:.6f}, {sheet_B:.6f}")
print(f"Ball integral, R = 3, r_i = {d_i:.4f}: quadrature {ball_integral:.6f},"
      f" formula {ball_formula:.6f} (a^2)")
print(f"Error exponent, A and B = {order_A:.3f}, {order_B:.3f}")
print(f"Error coefficient C, A and B = {C_A:.4f}, {C_B:.4f}")
print(f"Shell moment density tau (e/a) = {tau:.4f}; 4 pi tau = {4*pi*tau:.6f}")
print(f"Shell potential at centre = {shell_centre:.5f}")
print(f"Shell potential at (5.3, 3.1, 2.2) = {shell_inside:.5f}")
print(f"Shell potential outside at (41, 3, 2) = {shell_outside:.5f}")
print(f"Crystal A: V at + ion {lim_A[plus_site]:.5f},"
      f" at - ion {lim_A[minus_site]:.5f}, half difference {pair_A:.5f}")
print(f"Crystal B: V at + ion {lim_B[plus_site]:.5f},"
      f" at - ion {lim_B[minus_site]:.5f}, half difference {pair_B:.5f}")
print(f"V_A / V_M = {V_A/V_M:.4f}; V_B / V_M = {V_B/V_M:.4f}")
print("NaCl control, potentials in e/(4 pi eps0 d), L in d")
for M in (1, 2, 3, 40):
    print(f"  L = {M:2d}: Evjen sum = {na_evjen[M]:.6f}")
print(f"  Ewald = {na_ewald:.6f}; cell second moment = {abs(na_moment):.4f} e d^2")
print(f"Example: a = {a_ang:.2f} angstrom; e/(4 pi eps0 a) = {volt:.5f} V")
print(f"  Limit V_A = {V_A*volt:.4f} V")
print(f"  Limit V_B = {V_B*volt:.4f} V")
print(f"  Madelung potential V_M = {V_M*volt:.4f} V")
print(f"  Step V_B - V_A = {(V_B-V_A)*volt:.4f} V")
print(f"  Lattice energy = {V_M*volt:.4f} eV per ion pair")
print("all assertions hold")
```

It prints:

```
Potentials in e/(4 pi eps0 a), lengths in a, unless stated
CsCl cubes: L_A, V_A(L_A); L_B, V_B(L_B); mean of the two
    1.0  -3.538934     1.5  -0.507682    -2.023308
    2.0  -3.582344     2.5  -0.479887    -2.031115
    3.0  -3.595502     3.5  -0.472401    -2.033952
    5.0  -3.602313     5.5  -0.467743    -2.035028
   10.0  -3.605196    10.5  -0.465438    -2.035317
   20.0  -3.605917    20.5  -0.464794    -2.035356
   40.0  -3.606098    40.5  -0.464624    -2.035361
Smallest cube, L = 0.5: V_B = -1.154701
Extrapolated limit V_A = -3.60616
Extrapolated limit V_B = -0.46457
Mean of the two limits = -2.03536
Ewald potential V_M at + ion = -2.03536151
Madelung constant referred to a = 2.035362
Madelung constant referred to nearest distance = 1.762675
Cell second moment, A and B (e a^2) = 0.7500, -0.7500
Predicted shift, A and B = -1.570796, 1.570796
Sheet-model shift, A and B = -1.570796, 1.570796
Ball integral, R = 3, r_i = 0.8660: quadrature 54.977871, formula 54.977871 (a^2)
Error exponent, A and B = 2.000, 2.000
Error coefficient C, A and B = 0.0962, -0.0962
Shell moment density tau (e/a) = 0.2500; 4 pi tau = 3.141593
Shell potential at centre = 3.14112
Shell potential at (5.3, 3.1, 2.2) = 3.14112
Shell potential outside at (41, 3, 2) = 0.00012
Crystal A: V at + ion -3.60616, at - ion 0.46457, half difference -2.03536
Crystal B: V at + ion -0.46457, at - ion 3.60616, half difference -2.03536
V_A / V_M = 1.7718; V_B / V_M = 0.2282
NaCl control, potentials in e/(4 pi eps0 d), L in d
  L =  1: Evjen sum = -1.456030
  L =  2: Evjen sum = -1.751769
  L =  3: Evjen sum = -1.747042
  L = 40: Evjen sum = -1.747565
  Ewald = -1.747565; cell second moment = 0.0000 e d^2
Example: a = 4.00 angstrom; e/(4 pi eps0 a) = 3.59991 V
  Limit V_A = -12.9818 V
  Limit V_B = -1.6724 V
  Madelung potential V_M = -7.3271 V
  Step V_B - V_A = 11.3095 V
  Lattice energy = -7.3271 eV per ion pair
all assertions hold
```
